**Stable dark-pulse combs in a normal-dispersion Kerr ring**

The program studies the driven, damped mean-field equation for the scaled field $\psi$, with detuning $\Delta=3.5$, pump amplitude $F$, and dispersion sign $s=-1$ (normal) or $+1$ (anomalous). It finds the pump at which switching fronts balance, $F_M=1.9893$, by time evolution and by a separate Newton calculation, and asserts that the two agree. It asserts that the decay and wavenumber of the stationary-pump curve $F_s(d)$, where $d$ is the hole width, match the oscillating tail of the lower uniform state. It also asserts that the sign of $F_s'(d)$ agrees with the sign of the leading eigenvalue for the sampled pulses, and that one wide-hole eigenvalue agrees within 10% with the measured front mobility times the slope. Displaced pulses must return to the same width, a noisy hole must lock, and a noisy uniform field must lose its sidebands. The output shows a stable pulse of width 7.02 units, or 1.30 ps, at 27.4 mW for rough silicon nitride parameters, with a pump window of 26.8 to 28.4 mW at fixed detuning. It also shows that third-order dispersion of the assumed size hardly changes the width, while the estimated heating shifts the resonance by about five linewidths.

## Program and output

```python
"""Stable dark-pulse Kerr combs with normal dispersion.

Result under test: two switching fronts lock through the oscillating tail of
the lower uniform state, giving discrete stable hole widths and a steady comb.
Equation: psi_t = -(1+i D) psi + i |psi|^2 psi + i s psi_xx + F.
D: detuning, F: pump amplitude, s=-1: normal and s=+1: anomalous dispersion.
Time unit: twice the photon lifetime. x: fast time divided by time_scale.
Y=|psi|^2: scaled power. Hole width: the region where Y is below half_level.
"""
import numpy as np
from scipy import constants
from scipy.fft import fft, ifft, fftfreq
from scipy.interpolate import CubicSpline
from scipy.optimize import least_squares
from scipy.signal import resample

# Rough typical silicon nitride ring, critically coupled.
wavelength_m = 1550e-9
spacing_hz = 100e9
linewidth_hz = 100e6
group_index = 2.1
beta2 = 150e-27          # s^2/m
beta3 = 1e-39            # s^3/m
gamma = 1.0              # 1/(W m)
detuning = 3.5
ring_length = constants.c / (group_index * spacing_hz)
loss = np.pi * linewidth_hz / spacing_hz
coupling = loss
time_scale = np.sqrt(beta2 * ring_length / (2 * loss))
power_scale = loss / (gamma * ring_length)
pump_scale = loss**3 / (gamma * ring_length * coupling)
period = 1 / (spacing_hz * time_scale)

n_grid = 320
n_half = n_grid // 2
dx = period / n_grid
x = (np.arange(n_grid) + 0.5) * dx
wave = 2 * np.pi * fftfreq(n_grid, dx)
dt = 0.008
half_level = 2.0


def uniform_powers(pump, delta=detuning):
    roots = np.roots([1, -2 * delta, 1 + delta**2, -pump**2])
    return np.sort(roots[np.abs(roots.imag) < 1e-7].real)


def uniform_field(pump, power):
    return pump / (1 + 1j * (detuning - power))


def evolve(field, pump, duration, sign=-1, third=0.0):
    """Symmetric split-step evolution; rows may have different pumps."""
    rate = -(1 + 1j * detuning) - 1j * sign * wave**2 - 1j * third * wave**3
    factor = np.exp(rate * dt)
    rate0 = -(1 + 1j * detuning)
    source = pump * n_grid * (np.exp(rate0 * dt) - 1) / rate0
    field = field * np.exp(0.5j * dt * np.abs(field)**2)
    for _ in range(int(round(duration / dt))):
        spectrum = fft(field, axis=-1) * factor
        spectrum[..., :1] += source
        field = ifft(spectrum, axis=-1)
        field = field * np.exp(1j * dt * (field.real**2 + field.imag**2))
    return field * np.exp(-0.5j * dt * np.abs(field)**2)


def make_hole(width, pump):
    powers = uniform_powers(pump)
    low, high = uniform_field(pump, powers[0]), uniform_field(pump, powers[-1])
    distance = np.minimum(x, period - x)
    return high + (low - high) * 0.5 * (1 - np.tanh(distance - width / 2))


def hole_width(field):
    fine = resample(field, 32 * n_grid)
    return period * np.mean(np.abs(fine)**2 < half_level)


def mirror(half):
    return np.concatenate([half, half[::-1]])


# Second derivative restricted to even and odd fields about the hole centre.
d2_full = ifft(-(wave**2)[:, None] * fft(np.eye(n_grid), axis=0), axis=0).real
d2_direct = d2_full[:n_half, :n_half]
d2_mirror = d2_full[:n_half, ::-1][:, :n_half]
d2_even, d2_odd = d2_direct + d2_mirror, d2_direct - d2_mirror


def jacobian(half, d2):
    direct = -1j * d2 + np.diag(-(1 + 1j * detuning) + 2j * np.abs(half)**2)
    conjugate = np.diag(1j * half**2)
    plus, minus = direct + conjugate, direct - conjugate
    return np.block([[plus.real, -minus.imag], [plus.imag, minus.real]])


def stationary(half, pump, pinned=None):
    """Newton solution; with a pinned grid point the pump is an unknown."""
    half = half.copy()
    for _ in range(20):
        residual = (-(1 + 1j * detuning) * half + 1j * np.abs(half)**2 * half
                    - 1j * d2_even @ half + pump)
        matrix = jacobian(half, d2_even)
        vector = np.concatenate([residual.real, residual.imag])
        if pinned is not None:
            column = np.concatenate([np.ones(n_half), np.zeros(n_half)])
            row = np.zeros(2 * n_half + 1)
            row[pinned] = 2 * half[pinned].real
            row[n_half + pinned] = 2 * half[pinned].imag
            matrix = np.vstack([np.column_stack([matrix, column]), row])
            vector = np.append(vector, np.abs(half[pinned])**2 - half_level)
        step = np.linalg.solve(matrix, -vector)
        half += step[:n_half] + 1j * step[n_half:2 * n_half]
        if pinned is not None:
            pump += step[-1]
        if np.max(np.abs(step)) < 1e-9:
            return half, pump, True
    return half, pump, False


def leading_rate(half, d2):
    return np.max(np.linalg.eigvals(jacobian(half, d2)).real)


# Bistability appears between detunings 1.7 and 1.8, around sqrt(3).
scan = np.sqrt(np.linspace(1, 2, 401))
assert max(len(uniform_powers(f, 1.7)) for f in scan) == 1
assert max(len(uniform_powers(f, 1.8)) for f in scan) == 3


def sideband_growth(sign, power):
    pump = np.sqrt(power * (1 + (power - detuning)**2))
    best = np.sqrt(sign * (2 * power - detuning))
    mode = int(round(best * period / (2 * np.pi)))
    k = 2 * np.pi * mode / period
    field = uniform_field(pump, power) + 1e-9 * np.cos(k * x)
    first = evolve(field, pump, 3.0, sign)
    second = evolve(first, pump, 2.0, sign)
    measured = np.log(abs(fft(second)[mode]) / abs(fft(first)[mode])) / 2.0
    formula = -1 + np.sqrt(power**2 - (2 * power - detuning - sign * k**2)**2)
    return measured, formula


# Locate balanced fronts by watching whether a wide hole grows or shrinks.
low_pump, high_pump = 1.86, 2.50
for _ in range(10):
    trial = 0.5 * (low_pump + high_pump)
    early = evolve(make_hole(period / 2, trial), trial, 7.0)
    late = evolve(early, trial, 7.0)
    early_power, late_power = np.mean(abs(early)**2), np.mean(abs(late)**2)
    if late_power < early_power or early_power < 0.6:
        low_pump = trial
    else:
        high_pump = trial
front_pump = 0.5 * (low_pump + high_pump)

# Stationary holes: prescribe the width and solve for the necessary pump.
half, pump = late[:n_half], front_pump
pinned = int(np.argmin(np.abs(np.abs(half)**2 - half_level)))
widths, pumps, states = [], [], []
while 2 * x[pinned] > 1.9:
    half, new_pump, converged = stationary(half, pump, pinned)
    if not converged or abs(new_pump - pump) > 0.1:
        break
    pump = new_pump
    widths.append(2 * x[pinned])
    pumps.append(pump)
    states.append(half)
    half = np.append(half[1:], half[-1])
    pinned -= 1
widths, pumps, states = np.array(widths[::-1]), np.array(pumps[::-1]), states[::-1]
assert len(widths) > 50 and widths[0] < 4
curve = CubicSpline(widths, pumps)
slope = curve.derivative()

# Obtain tail decay and wavenumber from the stationary-pump curve alone.
chosen = (widths > 10) & (widths < 24)
dist, force = widths[chosen], pumps[chosen]
diff = np.diff(force)
norm = np.sqrt(diff[:-2]**2 + diff[1:-1]**2 + diff[2:]**2)
design = np.column_stack([diff[1:-1], diff[:-2]]) / norm[:, None]
coeff = np.linalg.lstsq(design, diff[2:] / norm, rcond=None)[0]
root = np.roots([1, -coeff[0], -coeff[1]])[0]
start = np.array([-np.log(abs(root)), abs(np.angle(root))]) / (2 * dx)
weight = np.exp(start[0] * (dist - dist[0]))


def tail_fit(parameters):
    q, k = parameters
    shift = dist - dist[0]
    basis = np.column_stack([np.ones_like(dist),
                             np.exp(-q * shift) * np.cos(k * shift),
                             np.exp(-q * shift) * np.sin(k * shift)])
    values = np.linalg.lstsq(basis * weight[:, None], force * weight, rcond=None)[0]
    return (basis @ values - force) * weight, values


fit = least_squares(lambda p: tail_fit(p)[0], start, x_scale=start)
tail_decay, tail_wave = fit.x
balance_pump = tail_fit(fit.x)[1][0]
low_y, middle_y, high_y = uniform_powers(balance_pump)
lower_exponent = np.sqrt(detuning - 2 * low_y + 1j * np.sqrt(1 - low_y**2))
assert low_y < 1
assert abs(front_pump - balance_pump) < 0.005
assert abs(tail_wave / lower_exponent.real - 1) < 0.02
assert abs(tail_decay / lower_exponent.imag - 1) < 0.05

# The upper tail decays without oscillation at the predicted rate.
upper_here = uniform_powers(pumps[-1])[-1]
upper_formula = np.sqrt(2 * upper_here - detuning - np.sqrt(upper_here**2 - 1))
outside = x[:n_half] - widths[-1] / 2
region = (outside > 6) & (outside < 8.5)
upper_gap = upper_here - np.abs(states[-1][region])**2
upper_measured = -np.polyfit(outside[region], np.log(np.abs(upper_gap)), 1)[0]
assert np.all(upper_gap > 0) or np.all(upper_gap < 0)
assert abs(upper_measured / upper_formula - 1) < 0.05

anomalous_growth, anomalous_formula = sideband_growth(+1, high_y)
lower_growth, lower_formula = sideband_growth(-1, 1.2)
assert abs(anomalous_growth - anomalous_formula) < 0.01
assert abs(lower_growth - lower_formula) < 0.01
upper_rates = -1 + np.sqrt(
    (high_y**2 - (2 * high_y - detuning + wave**2)**2).astype(complex))
assert np.max(upper_rates.real) < 0

# Response of a wide hole's width to a small pump change.
pump_pair = balance_pump + np.array([[-0.01], [0.01]])
first = evolve(np.array([mirror(states[-1])] * 2), pump_pair, 6.0)
second = evolve(first, pump_pair, 8.0)
width_rates = []
for i in range(2):
    pair_y = uniform_powers(pump_pair[i, 0])
    change = np.mean(abs(second[i])**2) - np.mean(abs(first[i])**2)
    width_rates.append(-period * change / (8.0 * (pair_y[-1] - pair_y[0])))
mobility = -(width_rates[1] - width_rates[0]) / 0.02
assert width_rates[0] > 0 > width_rates[1]

# The sign of the curve's slope must decide stability.
tail_length = 2 * np.pi / lower_exponent.real
scaled_slope = np.abs(slope(widths)) * np.exp(tail_decay * widths)
in_range = (widths > tail_length) & (widths < 16)
strong = in_range & (scaled_slope > 0.5 * np.max(scaled_slope[in_range]))
picked = np.flatnonzero(strong)[::3]
rates = np.array([leading_rate(states[i], d2_even) for i in picked])
assert np.all(np.sign(rates) == np.sign(slope(widths[picked])))
assert np.any(rates > 0) and np.any(rates < 0)
wide_rate = rates[-1]
wide_prediction = mobility * slope(widths[picked[-1]])
assert abs(wide_rate / wide_prediction - 1) < 0.10

# Select a stable pulse at the balanced pump and find its locking window.
crossings = curve.solve(balance_pump, extrapolate=False)
stable_widths = crossings[(slope(crossings) < 0) & (crossings < 16)]
pulse_width = np.min(stable_widths[stable_widths > tail_length])
extrema = slope.roots(extrapolate=False)
left = np.max(extrema[extrema < pulse_width])
right = np.min(extrema[extrema > pulse_width])
upper_edge, lower_edge = float(curve(left)), float(curve(right))
nearest = int(np.argmin(abs(widths - pulse_width)))
pulse_half, _, converged = stationary(states[nearest], balance_pump)
assert converged
pulse = mirror(pulse_half)
even_rate = leading_rate(pulse_half, d2_even)
odd_rate = leading_rate(pulse_half, d2_odd)
assert even_rate < 0 and odd_rate < 1e-4
assert abs(hole_width(pulse) - pulse_width) < 0.05
assert abs(np.mean(abs(pulse)**2) - balance_pump * np.mean(pulse).real) < 1e-7

# Recovery, noisy starting states, pump edges, and third-order dispersion.
rng = np.random.default_rng(4)
noise = 0.02 * (rng.normal(size=(2, n_grid)) + 1j * rng.normal(size=(2, n_grid)))
narrow = mirror(states[int(np.argmin(abs(widths - pulse_width + 0.8)))])
wide = mirror(states[int(np.argmin(abs(widths - pulse_width - 0.8)))])
inside_pump = balance_pump + 0.7 * (upper_edge - balance_pump)
above_pump = balance_pump + 1.5 * (upper_edge - balance_pump)
below_pump = balance_pump + 1.5 * (lower_edge - balance_pump)
third = beta3 / (3 * beta2 * time_scale)
fields = np.array([narrow, wide,
                   make_hole(pulse_width - 0.5, balance_pump) + noise[0],
                   uniform_field(balance_pump, high_y) + noise[1],
                   pulse, pulse, pulse, pulse])
run_pumps = np.array([balance_pump] * 4 +
                     [inside_pump, above_pump, below_pump, balance_pump])[:, None]
run_third = np.array([0.0] * 7 + [third])[:, None]
duration = float(np.clip(15 / abs(even_rate), 40, 200))
final = evolve(fields, run_pumps, duration, third=run_third)
final_widths = np.array([hole_width(f) for f in final])
assert np.all(abs(final_widths[:2] - pulse_width) < 0.05)
assert np.min(abs(final_widths[2] - stable_widths)) < 0.10
flat_sidebands = np.max(abs(fft(final[3])[1:])) / n_grid
assert flat_sidebands < 1e-8
inside_roots = curve.solve(inside_pump, extrapolate=False)
inside_width = inside_roots[(inside_roots > left) & (inside_roots < right)][0]
assert abs(final_widths[4] - inside_width) < 0.05
assert final_widths[5] < pulse_width - 1
assert final_widths[6] > pulse_width + 1
assert abs(final_widths[7] - pulse_width) < 1
later = evolve(final[2], balance_pump, 20.0)
lines_before, lines_after = fft(final[2]), fft(later)
line_change = (np.max(abs(lines_after - lines_before)) /
               np.max(abs(lines_before[1:])))
assert line_change < 5e-3

# Device values and sizes of neglected effects.
lines = fft(pulse) / n_grid
line_power = coupling * power_scale * abs(lines)**2
pump_power = pump_scale * balance_pump**2
efficiency = np.sum(line_power[1:]) / pump_power
visible = np.flatnonzero(line_power > 1e-6)
visible = visible[visible != 0]
edge_phase = loss * np.max(wave[visible]**2)
mean_circulating = power_scale * np.mean(abs(pulse)**2)
absorbed_fraction = 0.1       # rough
thermal_resistance = 100.0    # K/W, rough
thermo_optic = 2.5e-5         # 1/K, rough
heating = loss * mean_circulating * absorbed_fraction * thermal_resistance
thermal_shift = constants.c / wavelength_m * thermo_optic / group_index * heating
time_unit_ns = 1e9 / (np.pi * linewidth_hz)

print(f"Wavelength {wavelength_m*1e9:.0f} nm; line spacing {spacing_hz/1e9:.0f} GHz")
print(f"Loaded linewidth {linewidth_hz/1e6:.0f} MHz; group index {group_index:.1f}")
print(f"beta2 {beta2*1e27:.0f} ps^2/km; gamma {gamma:.1f} 1/(W m)")
print(f"Ring length {ring_length*1e3:.4f} mm; field loss per trip {loss:.5f}")
print(f"Fast-time unit {time_scale*1e12:.4f} ps; ring period {period:.3f} units")
print(f"Slow-time unit {time_unit_ns:.3f} ns; detuning {detuning:.2f} half-linewidths")
print(f"Circulating power unit {power_scale:.4f} W; pump unit {pump_scale*1e3:.4f} mW")
print(f"Balanced pump F: time evolution {front_pump:.4f}, Newton {balance_pump:.5f}")
print(f"Uniform powers Y: {low_y:.4f}, {middle_y:.4f}, {high_y:.4f}")
print(f"Upper-state growth, anomalous: run {anomalous_growth:.4f}, formula {anomalous_formula:.4f}")
print(f"Upper-state largest rate, normal: {np.max(upper_rates.real):.4f}")
print(f"Lower-state growth, normal, Y=1.2: run {lower_growth:.4f}, formula {lower_formula:.4f}")
print(f"Lower-tail wavenumber: curve {tail_wave:.4f}, formula {lower_exponent.real:.4f}")
print(f"Lower-tail decay: curve {tail_decay:.4f}, formula {lower_exponent.imag:.4f}")
print(f"Upper-tail decay: profile {upper_measured:.4f}, formula {upper_formula:.4f}")
print(f"Lower-tail wavelength {tail_length:.3f} units")
print(f"Hole-width mobility c {mobility:.4f}")
print("Some stable widths (units):", " ".join(f"{w:.3f}" for w in stable_widths))
for i, rate in zip(picked[:6], rates[:6]):
    print(f"Width {widths[i]:.3f}: dF/dd {slope(widths[i]):+.5f}, leading rate {rate:+.5f}")
print(f"Wide-hole rate at d={widths[picked[-1]]:.3f}: {wide_rate:+.6f}; c dF/dd {wide_prediction:+.6f}")
print(f"Chosen pulse width {pulse_width:.4f} units = {pulse_width*time_scale*1e12:.4f} ps")
print(f"Pulse leading even rate {even_rate:.5f}; odd rate {odd_rate:.1e}")
print(f"Width-relaxation time {time_unit_ns/abs(even_rate):.2f} ns")
print(f"Locking window F {lower_edge:.5f} to {upper_edge:.5f}")
print(f"Locking window power {pump_scale*lower_edge**2*1e3:.3f} to {pump_scale*upper_edge**2*1e3:.3f} mW")
print(f"Working pump power {pump_power*1e3:.3f} mW")
print(f"Run duration {duration:.1f} units = {duration*time_unit_ns:.0f} ns")
print(f"Displaced starts {hole_width(narrow):.3f}, {hole_width(wide):.3f}; ends {final_widths[0]:.3f}, {final_widths[1]:.3f}")
print(f"Noisy hole: final width {final_widths[2]:.3f}; line change {line_change:.1e}")
print(f"Noisy uniform field: largest final sideband amplitude {flat_sidebands:.1e}")
print(f"Inside F={inside_pump:.4f}: final width {final_widths[4]:.3f}, curve {inside_width:.3f}")
print(f"Above F={above_pump:.4f}: final width {final_widths[5]:.3f}")
print(f"Below F={below_pump:.4f}: still widening, width at end of run {final_widths[6]:.3f}")
print(f"Circulating power: minimum {power_scale*np.min(abs(pulse)**2):.3f} W, upper state {power_scale*high_y:.3f} W")
print(f"Mean circulating power {mean_circulating:.3f} W")
for number in (1, 2, 5, 10, 20):
    print(f"Output line {number:+d}: {line_power[number]*1e6:.4g} uW")
print(f"Sidebands above 1 uW: {len(visible)}; pump-to-sideband efficiency {100*efficiency:.2f} %")
print(f"Rough beta3 {beta3*1e39:.1f} ps^3/km: scaled size {third:.4f}, final width {final_widths[7]:.3f}")
print(f"Kerr phase per trip {loss*np.max(abs(pulse)**2):.4f} rad; edge dispersion phase {edge_phase:.4f} rad")
print(f"Rough heat inputs: absorbed {absorbed_fraction:.1f}, {thermal_resistance:.0f} K/W, dn/dT {thermo_optic:.1e} 1/K")
print(f"Heating {heating:.3f} K; thermal shift {thermal_shift/1e6:.1f} MHz = {thermal_shift/linewidth_hz:.2f} linewidths")
print("checks complete")
```

Output:

```
Wavelength 1550 nm; line spacing 100 GHz
Loaded linewidth 100 MHz; group index 2.1
beta2 150 ps^2/km; gamma 1.0 1/(W m)
Ring length 1.4276 mm; field loss per trip 0.00314
Fast-time unit 0.1846 ps; ring period 54.168 units
Slow-time unit 3.183 ns; detuning 3.50 half-linewidths
Circulating power unit 2.2006 W; pump unit 6.9135 mW
Balanced pump F: time evolution 1.9891, Newton 1.98930
Uniform powers Y: 0.3656, 2.8938, 3.7407
Upper-state growth, anomalous: run 2.7389, formula 2.7395
Upper-state largest rate, normal: -1.0000
Lower-state growth, normal, Y=1.2: run 0.1996, formula 0.2000
Lower-tail wavenumber: curve 1.6878, formula 1.6867
Lower-tail decay: curve 0.2762, formula 0.2759
Upper-tail decay: profile 0.6182, formula 0.6137
Lower-tail wavelength 3.725 units
Hole-width mobility c 7.1186
Some stable widths (units): 7.019 10.692 14.398
Width 6.602: dF/dd -0.04777, leading rate -0.38349
Width 8.294: dF/dd +0.02404, leading rate +0.14959
Width 10.664: dF/dd -0.01861, leading rate -0.16272
Width 12.357: dF/dd +0.00966, leading rate +0.06426
Width 14.388: dF/dd -0.00608, leading rate -0.04613
Wide-hole rate at d=14.388: -0.046127; c dF/dd -0.043272
Chosen pulse width 7.0188 units = 1.2957 ps
Pulse leading even rate -0.41191; odd rate 5.4e-15
Width-relaxation time 7.73 ns
Locking window F 1.96827 to 2.02514
Locking window power 26.784 to 28.354 mW
Working pump power 27.359 mW
Run duration 40.0 units = 127 ns
Displaced starts 6.258, 7.951; ends 7.020, 7.020
Noisy hole: final width 7.014; line change 3.5e-08
Noisy uniform field: largest final sideband amplitude 1.1e-15
Inside F=2.0144: final width 6.639, curve 6.635
Above F=2.0431: final width 3.274
Below F=1.9578: still widening, width at end of run 14.902
Circulating power: minimum 0.530 W, upper state 8.232 W
Mean circulating power 7.181 W
Output line +1: 755 uW
Output line +2: 496 uW
Output line +5: 50.61 uW
Output line +10: 19.63 uW
Output line +20: 0.268 uW
Sidebands above 1 uW: 36; pump-to-sideband efficiency 13.55 %
Rough beta3 1.0 ps^3/km: scaled size 0.0120, final width 7.020
Kerr phase per trip 0.0118 rad; edge dispersion phase 0.0137 rad
Rough heat inputs: absorbed 0.1, 100 K/W, dn/dT 2.5e-05 1/K
Heating 0.226 K; thermal shift 519.4 MHz = 5.19 linewidths
checks complete
```
